# Why a flat spread of hopping barriers gives nearly constant dielectric loss: a numerical check

```python
"""Nearly constant dielectric loss from a flat distribution of hopping barriers.

Result under test: independent symmetric two-site pairs, with barriers E spread
evenly over [E1, E2], W = E2 - E1, have the dielectric loss
    eps'' = D (kT/W) [arctan(omega tau2) - arctan(omega tau1)],
    tau_i = exp(E_i/kT) / (2 nu0),   D = N q^2 d^2 / (12 eps0 kT).
Symbols: N pairs per volume, q carrier charge, d hop distance, nu0 attempt rate,
D total relaxation strength, omega angular frequency, time factor exp(-i omega t).
Plateau value: (pi/2) D kT/W.  Energies in eV, other quantities in SI units.
The reference side is an explicit sum over barriers and orientations, using a pair
response that is itself checked against the driven nonlinear rate equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = const.k / const.e            # eV/K
Q, EPS0 = const.e, const.epsilon_0
E1, E2 = 0.2, 0.8                 # eV
W = E2 - E1
NU0 = 1.0e12                      # 1/s
HOP = 0.3e-9                      # m
N = 1.0e26                        # 1/m^3
T0 = 300.0                        # K
TAU0 = 1 / (2 * NU0)
NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)
COS, COS_W = np.polynomial.legendre.leggauss(6)


def driven_pair(omega, barrier, T, a=0.01):
    """First-harmonic response of m = p_right - p_left, per unit of v/kT."""
    kT = KB * T

    def rhs(t, p):
        v = a * kT * np.cos(omega * t)
        leave_right = NU0 * np.exp(-(barrier + v) / kT)
        leave_left = NU0 * np.exp(-(barrier - v) / kT)
        return [leave_left * (1 - p[0]) - leave_right * p[0]]

    period = 2 * np.pi / omega
    settle = 16 * TAU0 * np.exp(barrier / kT)
    t = np.ceil(settle / period) * period + period * np.arange(256) / 256
    sol = solve_ivp(rhs, (0, t[-1]), [0.5], t_eval=t, method="DOP853",
                    rtol=1e-9, atol=1e-12, max_step=period / 20)
    m = 2 * sol.y[0] - 1
    return 2 * np.mean(m * np.exp(1j * omega * t)) / a


def pair_response(omega, barrier, T):
    rate = NU0 * np.exp(-barrier / (KB * T))
    return 1 / (1 - 1j * omega / (2 * rate))


def ensemble(omega, T=T0, low=E1, high=E2, weight=None):
    """Explicit sum over pairs, N/W pairs per volume and eV: eps - eps_inf."""
    E = 0.5 * (high + low) + 0.5 * (high - low) * NODES
    pairs = 0.5 * (high - low) * WEIGHTS * N / W
    if weight is not None:
        pairs = pairs * weight(E)
    cos2 = 0.5 * np.sum(COS_W * COS**2)
    unit = (Q * HOP / 2)**2 * cos2 / (EPS0 * const.k * T)
    return unit * np.sum(pairs * pair_response(omega, E, T))


def strength(T):
    return N * Q**2 * HOP**2 / (12 * EPS0 * const.k * T)


def tau(E, T=T0):
    return TAU0 * np.exp(E / (KB * T))


def probed_barrier(omega, T=T0):
    return KB * T * np.log(1 / (omega * TAU0))


def gd(x):
    return 2 * np.arctan(np.exp(x)) - np.pi / 2


kT = KB * T0
D = strength(T0)
tau1, tau2 = tau(E1), tau(E2)
plateau = np.pi / 2 * D * kT / W
w_mid = 1 / np.sqrt(tau1 * tau2)

# One pair: nonlinear driven rate equation against the linear response
pair_error = 0.0
for x in (0.2, 1.0, 5.0):
    om = x / tau(0.5)
    err = abs(driven_pair(om, 0.5, T0) - pair_response(om, 0.5, T0))
    pair_error = max(pair_error, err)
assert pair_error < 1e-4          # the drive is finite: error of order a^2

# Closed forms of loss and permittivity against the explicit sum
closed_error = 0.0
for om in np.logspace(-4, 11, 31):
    ref = ensemble(om)
    loss = D * kT / W * (np.arctan(om * tau2) - np.arctan(om * tau1))
    compact = D * kT / W * np.arctan(
        np.sinh(W / (2 * kT)) / np.cosh(np.log(om / w_mid)))
    real = D * (1 - kT / (2 * W) * np.log(
        (1 + (om * tau2)**2) / (1 + (om * tau1)**2)))
    closed_error = max(closed_error, abs(loss - ref.imag) / D,
                       abs(compact - ref.imag) / D, abs(real - ref.real) / D)
assert closed_error < 1e-10

# Share of the plateau supplied by barriers within 3 kT of the probed one
om_khz = 2 * np.pi * 1e3
centre = probed_barrier(om_khz)
share = ensemble(om_khz, low=centre - 3 * kT, high=centre + 3 * kT).imag / plateau
assert abs(share - 2 / np.pi * gd(3.0)) < 1e-9

# Deficit near each edge, half height at the edges, and outer slopes
for om in (30 / tau2, 1 / (30 * tau1)):
    deficit = 1 - ensemble(om).imag / plateau
    rule = 2 / np.pi * (1 / (om * tau2) + om * tau1)
    assert abs(deficit / rule - 1) < 1e-3   # next term is 1/(3*30^2)
half_low = ensemble(1 / tau2).imag / plateau
half_high = ensemble(1 / tau1).imag / plateau
assert abs(half_low - 0.5) < 1e-6 and abs(half_high - 0.5) < 1e-6


def log_slope(om):
    h = 0.01
    up, down = ensemble(om * np.exp(h)).imag, ensemble(om * np.exp(-h)).imag
    return np.log(up / down) / (2 * h)


assert abs(log_slope(1e-3 / tau2) - 1) < 1e-4
assert abs(log_slope(1e3 / tau1) + 1) < 1e-4

# Each end barrier governs its own edge (density per energy held fixed)
raise_top_low_edge = ensemble(1 / tau2, high=E2 + 0.1).imag / ensemble(1 / tau2).imag
raise_top_high_edge = ensemble(1 / tau1, high=E2 + 0.1).imag / ensemble(1 / tau1).imag
drop_low_high_edge = ensemble(1 / tau1, low=E1 - 0.1).imag / ensemble(1 / tau1).imag
drop_low_low_edge = ensemble(1 / tau2, low=E1 - 0.1).imag / ensemble(1 / tau2).imag
assert raise_top_low_edge > 1.9 and abs(raise_top_high_edge - 1) < 1e-8
assert drop_low_high_edge > 1.9 and abs(drop_low_low_edge - 1) < 1e-8

# Width of the band within 5 % of the plateau, found by root search on the sum
delta = 0.05


def excess(log_om):
    return ensemble(np.exp(log_om)).imag - (1 - delta) * plateau


left = brentq(excess, np.log(1 / tau2), np.log(w_mid), xtol=1e-12)
right = brentq(excess, np.log(w_mid), np.log(1 / tau1), xtol=1e-12)
width = 2 * np.arccosh(np.sinh(W / (2 * kT)) * np.tan(np.pi * delta / 2))
assert abs((right - left) - width) < 1e-7
W_min = 2 * kT * np.arcsinh(1 / np.tan(np.pi * delta / 2))
top = max(ensemble(w_mid * np.exp(s), low=0.5 - W_min / 2,
                   high=0.5 + W_min / 2).imag for s in np.linspace(-2, 2, 81))
assert abs(top / plateau - (1 - delta)) < 1e-9

# Sum rule over logarithmic frequency
grid = np.arange(np.log(1 / tau2) - 25, np.log(1 / tau1) + 25, 0.1)
area = 0.1 * sum(ensemble(np.exp(g)).imag for g in grid)
assert abs(area / (np.pi / 2 * D) - 1) < 1e-8

# Fall of eps' per decade against the loss on the plateau
root10 = np.sqrt(10)
fall = ensemble(w_mid / root10).real - ensemble(w_mid * root10).real
assert abs(fall / (2 / np.pi * plateau * np.log(10)) - 1) < 1e-4

# Control case: an exponentially tilted density over the same range of barriers
E0 = 0.25
s_rule = kT / E0


def tilt(E):
    return np.exp(-(E - 0.5) / E0)


for om in (w_mid / 10, w_mid, w_mid * 10):
    rule = plateau * tilt(probed_barrier(om)) / np.cos(np.pi * s_rule / 2)
    assert abs(ensemble(om, weight=tilt).imag / rule - 1) < 1e-3  # far edges
s_found = np.log(ensemble(10 * w_mid, weight=tilt).imag
                 / ensemble(w_mid / 10, weight=tilt).imag) / np.log(100)
assert abs(s_found - s_rule) < 1e-3
flat_ratio = ensemble(10 * w_mid).imag / ensemble(w_mid / 10).imag
assert abs(flat_ratio - 1) < 1e-6

# Temperature: same height while the probed barrier lies well inside the band
temps = (100.0, 200.0, 300.0, 400.0, 600.0)
loss_T = {T: ensemble(om_khz, T=T).imag for T in temps}
assert abs(loss_T[200.0] / loss_T[300.0] - 1) < 1e-3
for T in (100.0, 600.0):
    assert not E1 < probed_barrier(om_khz, T) < E2
    assert loss_T[T] < 0.05 * plateau

print(f"barriers E1, E2: {E1}, {E2} eV; T = {T0:.0f} K; kT = {kT:.5f} eV")
print(f"nu0 = {NU0:.1e} 1/s; d = {HOP*1e9:.1f} nm; N = {N:.1e} 1/m^3")
print(f"tau0 = {TAU0:.2e} s; W/kT = {W/kT:.3f}")
print(f"tau1 = {tau1:.4e} s; tau2 = {tau2:.4e} s")
print(f"edge frequencies 1/(2 pi tau): low {1/(2*np.pi*tau2):.4e} Hz, "
      f"high {1/(2*np.pi*tau1):.4e} Hz")
print(f"distance between edges: {W/kT/np.log(10):.3f} decades")
print(f"centre frequency: {w_mid/(2*np.pi):.4e} Hz")
print(f"relaxation strength D = {D:.5f} (dimensionless)")
print(f"plateau loss = {plateau:.6f} (dimensionless)")
print(f"largest loss / plateau: 1 - {1-ensemble(w_mid).imag/plateau:.3e}")
print(f"share from barriers within 3 kT: {share:.4f}")
print(f"loss/plateau at low edge {half_low:.6f}, at high edge {half_high:.6f}")
print(f"5 % band: {np.exp(left)/(2*np.pi):.4e} to {np.exp(right)/(2*np.pi):.4e} Hz")
print(f"5 % band width: {width/np.log(10):.3f} decades")
print(f"least W for a 5 % band: {W_min:.4f} eV = {W_min/kT:.3f} kT")
print(f"E2 raised 0.1 eV: loss factor {raise_top_low_edge:.4f} at low edge, "
      f"{raise_top_high_edge:.6f} at high edge")
print(f"E1 lowered 0.1 eV: loss factor {drop_low_high_edge:.4f} at high edge, "
      f"{drop_low_low_edge:.6f} at low edge")
print(f"fall of eps' per decade at centre: {fall:.5f}")
print(f"integral of loss over ln omega: {area:.5f}; (pi/2) D = {np.pi/2*D:.5f}")
print(f"tilted density, E0 = {E0} eV: exponent found {s_found:.4f}, "
      f"kT/E0 = {s_rule:.4f}")
print(f"flat density, loss ratio across the centre (unity by symmetry): {flat_ratio:.6f}")
print(f"ac conductivity at 1 kHz: {om_khz*EPS0*ensemble(om_khz).imag:.4e} S/m")
print("frequency (Hz) | probed barrier (eV) | loss, flat | loss, single 0.5 eV")
for f in (1e-4, 1e-2, 1e0, 1e2, 1e3, 1e4, 1e6, 1e8, 1e10):
    om = 2 * np.pi * f
    single = D * pair_response(om, 0.5, T0).imag
    print(f"  {f:.0e} | {probed_barrier(om):.4f} | {ensemble(om).imag:.4e} "
          f"| {single:.4e}")
print("at 1 kHz: T (K) | probed barrier (eV) | loss")
for T in temps:
    print(f"  {T:.0f} | {probed_barrier(om_khz, T):.4f} | {loss_T[T]:.4e}")
print(f"largest error, driven pair: {pair_error:.1e} (dimensionless)")
print(f"largest error, closed forms / D: {closed_error:.1e}")
print("done: every assertion held")
```

Output:

```
barriers E1, E2: 0.2, 0.8 eV; T = 300 K; kT = 0.02585 eV
nu0 = 1.0e+12 1/s; d = 0.3 nm; N = 1.0e+26 1/m^3
tau0 = 5.00e-13 s; W/kT = 23.209
tau1 = 1.1450e-09 s; tau2 = 1.3752e+01 s
edge frequencies 1/(2 pi tau): low 1.1573e-02 Hz, high 1.3899e+08 Hz
distance between edges: 10.080 decades
centre frequency: 1.2683e+03 Hz
relaxation strength D = 0.52496 (dimensionless)
plateau loss = 0.035530 (dimensionless)
largest loss / plateau: 1 - 1.162e-05
share from barriers within 3 kT: 0.9367
loss/plateau at low edge 0.500000, at high edge 0.500000
5 % band: 1.4705e-01 to 1.0939e+07 Hz
5 % band width: 7.872 decades
least W for a 5 % band: 0.1674 eV = 6.474 kT
E2 raised 0.1 eV: loss factor 1.9734 at low edge, 1.000000 at high edge
E1 lowered 0.1 eV: loss factor 1.9734 at high edge, 1.000000 at low edge
fall of eps' per decade at centre: 0.05208
integral of loss over ln omega: 0.82461; (pi/2) D = 0.82461
tilted density, E0 = 0.25 eV: exponent found 0.1034, kT/E0 = 0.1034
flat density, loss ratio across the centre (unity by symmetry): 1.000000
ac conductivity at 1 kHz: 1.9766e-09 S/m
frequency (Hz) | probed barrier (eV) | loss, flat | loss, single 0.5 eV
  1e-04 | 0.9228 | 1.9544e-04 | 4.1391e-08
  1e-02 | 0.8038 | 1.6119e-02 | 4.1391e-06
  1e+00 | 0.6847 | 3.5268e-02 | 4.1391e-04
  1e+02 | 0.5657 | 3.5527e-02 | 4.1136e-02
  1e+03 | 0.5061 | 3.5529e-02 | 2.5524e-01
  1e+04 | 0.4466 | 3.5528e-02 | 6.5527e-02
  1e+06 | 0.3276 | 3.5367e-02 | 6.6581e-04
  1e+08 | 0.2085 | 2.1423e-02 | 6.6581e-06
  1e+10 | 0.0895 | 3.1437e-04 | 6.6581e-08
at 1 kHz: T (K) | probed barrier (eV) | loss
  100 | 0.1687 | 5.9933e-04
  200 | 0.3374 | 3.5522e-02
  300 | 0.5061 | 3.5529e-02
  400 | 0.6749 | 3.4930e-02
  600 | 1.0123 | 3.7263e-04
largest error, driven pair: 2.3e-05 (dimensionless)
largest error, closed forms / D: 8.0e-15
done: every assertion held
```
